**Contact resistance of a gray slab: transport solution against the Wiener–Hopf constant**

The program tests the law $R=(L+g\Lambda)/k$ for a slab of thickness $L$, mean free path $\Lambda$ and bulk conductivity $k$ between black contacts, with $g\to2z_0$ when the slab is thick. The extrapolation length $z_0$ comes from a Wiener–Hopf integral, while $g$ comes from a separate discrete-ordinates solution of the transport equation; the two are asserted to agree within $10^{-4}$, and both print as 1.42089. Further assertions cover the expression of $g$ through the returning phonons, the bound $g>4/3$ at five thicknesses, the thin-slab limit, the approach to the thick limit and the wall temperature jump. The 1% thresholds are found from the transport solution and compared with the formulas: 142.09 mean free paths for the excess over bulk, 140.67 for the share of the total, and 26.62 for temperatures taken inside the slab. The law for diffuse contacts of absorptivity 0.5 is asserted as well. For rough InP values the gray threshold is 6.63 µm. A Debye spread of mean free paths with the same conductivity gives an excess of 8.3% at that thickness, and the program asserts that this figure changes by less than 1% of itself when the grid of long free paths is refined.

## Numerical verification

```python
# Result under test: a gray slab between black contacts has the resistance
#   R = (L + g*Lambda)/k,  k = C*v*Lambda/3,  g -> 2*z0 = 1.4209 (thick slab),
# so its excess over the bulk value L/k is below 1 % only for L > 142.09 Lambda.
# Symbols: L thickness, Lambda mean free path, N = L/Lambda, C heat capacity
# per volume, v phonon speed, k bulk conductivity, z0 extrapolation length in
# mean free paths, mu direction cosine.  Contact temperatures are those of the
# emitted phonons.  The transport equation is solved by discrete ordinates
# with exact spatial modes; z0 comes separately from a Wiener-Hopf integral.
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.constants import k as k_boltzmann, e as e_charge


def gauss_unit(n):
    """Gauss-Legendre nodes and weights on (0, 1)."""
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (x + 1), 0.5 * w


def solve_slab(paths, weights, thickness, absorptivity=1.0):
    """Slab with unit temperature difference, hot face at +thickness/2.

    paths: projected free paths mu*Lambda > 0; weights: their share of the
    scattering rate (sum 1).  Solves path*dphi/dx = T - phi for both signs
    of the path, with diffuse contacts of the given absorptivity."""
    order = np.argsort(paths)[::-1]
    l, a = paths[order], weights[order]
    poles = 1 / l**2
    roots = []
    for low, high in zip(poles[:-1], poles[1:]):
        gap = high - low
        roots.append(brentq(lambda z: np.sum(a / (poles - z)),
                            low + 1e-11 * gap, high - 1e-11 * gap,
                            xtol=1e-15 * low, rtol=1e-14))
    kappa = np.sqrt(np.array(roots))
    product = np.outer(l, kappa)
    steep, soft = 1 / (1 - product), 1 / (1 + product)
    fade = np.exp(-kappa * thickness)
    enter = np.column_stack([thickness / 2 + l, steep - fade * soft])
    leave = np.column_stack([thickness / 2 - l, soft - fade * steep])
    mean_leave = (a * l) @ leave / np.sum(a * l)
    matrix = enter - (1 - absorptivity) * mean_leave[None, :]
    scale = np.linalg.norm(matrix, axis=0)
    rhs = np.full(len(l), 0.5 * absorptivity)
    coef = np.linalg.solve(matrix / scale, rhs) / scale
    incoming, outgoing = enter @ coef, leave @ coef
    flux = 0.5 * np.sum(a * l * (incoming - outgoing))
    bulk_flux = np.sum(a * l**2) / thickness
    # the flux at the face must equal the flux carried by the linear mode
    assert abs(flux / (coef[0] * np.sum(a * l**2)) - 1) < 1e-6
    return {"excess": bulk_flux / flux - 1, "slope": coef[0],
            "face_T": 0.5 * np.sum(a * (incoming + outgoing)),
            "deficit": 0.5 - outgoing, "l": l, "a": a}


mu, w_mu = gauss_unit(40)


def gray(N, absorptivity=1.0):
    return solve_slab(mu, w_mu, N, absorptivity)


def g_gray(N, absorptivity=1.0):
    return N * gray(N, absorptivity)["excess"]


# --- extrapolation length from the Wiener-Hopf integral -------------------
def integrand_small(q):
    if q < 0.1:
        s = sum(3 * (-1)**n * q**(2 * n) / (2 * n + 3) for n in range(1, 8))
        return -np.log1p(s) / q**2
    return -np.log(3 * (1 - np.arctan(q) / q) / q**2) / q**2


def integrand_large(t):          # wave number 1/t
    return -np.log(3 * t**2 * (1 - t * np.arctan(1 / t)))


z0 = (quad(integrand_small, 0, 1, epsabs=1e-11)[0]
      + quad(integrand_large, 0, 1, epsabs=1e-11)[0]) / np.pi
g_thick = 2 * z0

# --- tests of the gray slab ------------------------------------------------
g_numeric = g_gray(60.0)
assert abs(g_numeric - g_thick) < 1e-4
for N in (0.1, 0.5, 2.0, 10.0, 142.0):
    s = gray(N)
    l, a, psi = s["l"], s["a"], s["deficit"]
    g_identity = 2 * np.sum(a * l**2 * psi) / np.sum(a * l * psi)
    assert abs(g_identity - N * s["excess"]) < 1e-6
    assert np.all(np.diff(psi) < 1e-9)      # l is in descending order
    assert N * s["excess"] > 4 / 3
for N in (1.0, 2.0, 4.0, 6.0):
    assert abs(g_gray(N) - g_numeric) < np.exp(-N)
assert abs(g_gray(0.01) - (4 / 3 + 0.01 / 3)) < 1e-3
thick = gray(60.0)
wall_jump = (0.5 - thick["face_T"]) / thick["slope"]
assert abs(wall_jump - 1 / np.sqrt(3)) < 1e-6

# --- thresholds: found from the transport solution, compared with formulas -
N_bulk = brentq(lambda N: gray(N)["excess"] - 0.01, 50, 400)


def share(N):
    x = gray(N)["excess"]
    return x / (1 + x)


def inner_excess(N):
    s = gray(N)
    return 2 * s["face_T"] * (1 + s["excess"]) - 1


N_share = brentq(lambda N: share(N) - 0.01, 50, 400)
N_inner = brentq(lambda N: inner_excess(N) - 0.01, 5, 200)
assert abs(N_bulk - 100 * g_thick) < 0.01
assert abs(N_share - 99 * g_thick) < 0.01
assert abs(N_inner - 100 * (g_thick - 2 / np.sqrt(3))) < 0.01

# --- contacts that are not black -------------------------------------------
eps = 0.5
g_half = g_thick + 8 / 3 * (1 / eps - 1)
assert abs(g_gray(50.0, eps) - g_half) < 1e-4
N_half = brentq(lambda N: gray(N, eps)["excess"] - 0.01, 50, 2000)
assert abs(N_half - 100 * g_half) < 0.02


# --- spread of mean free paths: Debye spectrum, Lambda ~ 1/frequency^2 -----
# Lengths in units of the gray mean free path with the same k, C and v.
# Density of projected paths: (15/7)*min(1, (3*path)**(-7/2)).
def debye_paths(n_tail):
    x, wx = gauss_unit(24)
    t, wt = gauss_unit(n_tail)
    paths = np.concatenate([x / 3, 1 / (3 * t**2)])
    weights = np.concatenate([5 / 7 * wx, 10 / 7 * t**4 * wt])
    return paths, weights


# density checked against a direct double quadrature over frequency and angle
fx, wf = gauss_unit(60)
direct = np.sum(5 * fx[:, None]**4 * wf[:, None] * w_mu[None, :]
                / (1 + mu[None, :] / (3 * fx[:, None]**2)))
p_deb, w_deb = debye_paths(60)
assert abs(np.sum(w_deb / (1 + p_deb)) - direct) < 1e-6
spread_excess = solve_slab(p_deb, w_deb, N_bulk)["excess"]
finer = debye_paths(90)
assert abs(solve_slab(*finer, N_bulk)["excess"] / spread_excess - 1) < 0.01
N_spread = np.exp(brentq(
    lambda y: solve_slab(p_deb, w_deb, np.exp(y))["excess"] - 0.01,
    np.log(150.0), np.log(1e6), xtol=1e-6))
assert abs(solve_slab(*finer, N_spread)["excess"] / 0.01 - 1) < 0.03

# --- worked example: InP near 300 K, rough typical values ------------------
k_bulk, C_vol, speed, T_mean = 70.0, 1.5e6, 3000.0, 300.0
mfp = 3 * k_bulk / (C_vol * speed)
L_star = N_bulk * mfp
L_film = 1e-6
N_film = L_film / mfp
film_excess = gray(N_film)["excess"]
R_film_bulk = L_film / k_bulk
R_film = R_film_bulk * (1 + film_excess)
assert abs(R_film / ((L_film + g_thick * mfp) / k_bulk) - 1) < 1e-5
R_star_bulk = L_star / k_bulk
R_contacts = g_thick * mfp / k_bulk
doping, mobility = 1e18, 2500.0             # cm^-3 and cm^2/Vs, rough
sigma = doping * 1e6 * e_charge * mobility * 1e-4
k_electron = np.pi**2 / 3 * (k_boltzmann / e_charge)**2 * sigma * T_mean
# k ~ 1/T: mean-temperature error that changes the bulk resistance by 1 %
dT_mimic = brentq(lambda d: (T_mean + d) / T_mean - 1.01, 0, 50)

print(f"z0, Wiener-Hopf integral: {z0:.6f} mean free paths")
print(f"g = 2 z0, thick slab: {g_thick:.5f}")
print(f"g from transport solution, N = 60: {g_numeric:.5f}")
print(f"wall temperature jump / (gradient x mfp): {wall_jump:.5f}")
for N in (0.01, 0.1, 1.0, 10.0, 100.0):
    value = g_gray(N)
    print(f"N = {N:g}: g = {value:.4f}, excess = {100*value/N:.4g} %")
print(f"1 % threshold, excess over bulk: N = {N_bulk:.2f}")
print(f"1 % threshold, share of total: N = {N_share:.2f}")
print(f"1 % threshold, temperatures inside slab: N = {N_inner:.2f}")
print(f"1 % threshold, simple sum with g = 4/3: N = {100*4/3:.2f}")
print("InP, rough typical inputs:")
print(f"  conductivity: {k_bulk:.0f} W/(m K)")
print(f"  heat capacity: {C_vol/1e6:.1f} MJ/(m^3 K)")
print(f"  phonon speed: {speed:.0f} m/s")
print(f"  temperature: {T_mean:.0f} K")
print(f"gray mean free path: {mfp*1e9:.1f} nm")
print(f"threshold thickness: {L_star*1e6:.2f} um")
print(f"bulk resistance at threshold: {R_star_bulk*1e9:.2f} m^2K/GW")
print(f"added by both black contacts: {R_contacts*1e9:.3f} m^2K/GW")
print(f"film thickness: {L_film*1e6:.1f} um = {N_film:.2f} mfp")
print(f"film bulk resistance: {R_film_bulk*1e9:.2f} m^2K/GW")
print(f"film total resistance: {R_film*1e9:.2f} m^2K/GW")
print(f"film excess: {100*film_excess:.2f} %")
print("Neglected effects:")
print(f"  Debye spread, excess at gray threshold: {100*spread_excess:.1f} %")
print(f"  Debye spread, 1 % threshold: N = {N_spread:.2g}")
print(f"  Debye spread, 1 % thickness: {N_spread*mfp*1e6:.2g} um")
print(f"  contact absorptivity {eps}: g = {g_half:.4f}")
print(f"  contact absorptivity {eps}: threshold N = {N_half:.1f}")
print(f"  contact absorptivity {eps}: {N_half*mfp*1e6:.1f} um")
print(f"  doping {doping:.0e} cm^-3, mobility {mobility:.0f} cm^2/Vs")
print(f"  electronic conductivity: {k_electron:.2f} W/(m K)")
print(f"  electronic share of bulk value: {100*k_electron/k_bulk:.2f} %")
print(f"  temperature error mimicking 1 %: {dT_mimic:.1f} K")
print("no test failed")
```

It prints:

```
z0, Wiener-Hopf integral: 0.710446 mean free paths
g = 2 z0, thick slab: 1.42089
g from transport solution, N = 60: 1.42089
wall temperature jump / (gradient x mfp): 0.57735
N = 0.01: g = 1.3364, excess = 1.336e+04 %
N = 0.1: g = 1.3561, excess = 1356 %
N = 1: g = 1.4093, excess = 140.9 %
N = 10: g = 1.4209, excess = 14.21 %
N = 100: g = 1.4209, excess = 1.421 %
1 % threshold, excess over bulk: N = 142.09
1 % threshold, share of total: N = 140.67
1 % threshold, temperatures inside slab: N = 26.62
1 % threshold, simple sum with g = 4/3: N = 133.33
InP, rough typical inputs:
  conductivity: 70 W/(m K)
  heat capacity: 1.5 MJ/(m^3 K)
  phonon speed: 3000 m/s
  temperature: 300 K
gray mean free path: 46.7 nm
threshold thickness: 6.63 um
bulk resistance at threshold: 94.73 m^2K/GW
added by both black contacts: 0.947 m^2K/GW
film thickness: 1.0 um = 21.43 mfp
film bulk resistance: 14.29 m^2K/GW
film total resistance: 15.23 m^2K/GW
film excess: 6.63 %
Neglected effects:
  Debye spread, excess at gray threshold: 8.3 %
  Debye spread, 1 % threshold: N = 8e+03
  Debye spread, 1 % thickness: 3.7e+02 um
  contact absorptivity 0.5: g = 4.0876
  contact absorptivity 0.5: threshold N = 408.8
  contact absorptivity 0.5: 19.1 um
  doping 1e+18 cm^-3, mobility 2500 cm^2/Vs
  electronic conductivity: 0.29 W/(m K)
  electronic share of bulk value: 0.42 %
  temperature error mimicking 1 %: 3.0 K
no test failed
```
